# Exactness, upper bound and truncation error of k·p band interpolation, part 1

(Sections cited here and not found follow in the second part.)

For a local periodic potential, the bands at \(\mathbf k=\mathbf k_0+\mathbf q\) are the eigenvalues of the matrix \((\varepsilon_n+q^2/2)\delta_{nm}+\mathbf q\cdot\mathbf P_{nm}\), built only from energies and momentum matrix elements at \(\mathbf k_0\). With all bands this is exact for every \(\mathbf q\). With the lowest \(M\) bands every eigenvalue lies at or above the exact one, and for a kept band \(n\) that is nondegenerate at \(\mathbf k_0\) the excess is

\[
E_n^{M}(\mathbf q)-\varepsilon_n(\mathbf k_0+\mathbf q)=\sum_{l>M}\frac{|\mathbf q\cdot\mathbf P_{nl}|^2}{\varepsilon_l-\varepsilon_n}+O(q^3).
\]

The error can be linear in \(q\) when the truncation cuts through a degenerate level, and it can be negative when a lower band is omitted or the potential is nonlocal.

## Setting and assumptions

Hartree atomic units are used: energies in Ha, lengths in bohr, wave vectors and momenta in bohr\(^{-1}\). The electron is spinless and \(H=\mathbf p^2/2+V(\mathbf r)\) with \(\mathbf p=-i\nabla\).

Assumption A. \(V\) is a real, lattice-periodic multiplication operator with \(V_{\min}\le V(\mathbf r)\le V_{\max}\), and it is the same for every \(\mathbf k\). In a Kohn–Sham calculation this means a local potential held at a fixed density.

A Bloch state is \(\psi=e^{i\mathbf k\cdot\mathbf r}u\) with \(u\) cell-periodic. Since \(e^{-i\mathbf k\cdot\mathbf r}\,\mathbf p\,e^{i\mathbf k\cdot\mathbf r}=\mathbf p+\mathbf k\) by the product rule, and since a multiplication operator commutes with \(e^{i\mathbf k\cdot\mathbf r}\), the function \(u\) obeys \(H_{\mathbf k}u=\varepsilon u\) with

\[
H_{\mathbf k}=\tfrac12(\mathbf p+\mathbf k)^2+V .
\]

All \(H_{\mathbf k}\) act on one space, the square-integrable cell-periodic functions with the scalar product taken over one cell. The one fact used without proof is that each \(H_{\mathbf k}\), a Schrödinger operator with bounded potential on a finite cell, has a discrete spectrum \(\varepsilon_1(\mathbf k)\le\varepsilon_2(\mathbf k)\le\dots\to\infty\) and a complete orthonormal set of eigenfunctions. Bands are labelled by this sorted order. Symbols without argument refer to the reference point: \(\varepsilon_n=\varepsilon_n(\mathbf k_0)\), \(u_n=u_{n\mathbf k_0}\), and

\[
\boldsymbol\pi=\mathbf p+\mathbf k_0,\qquad \mathbf P_{nm}=\langle u_n|\boldsymbol\pi|u_m\rangle=\mathbf P_{mn}^{*}.
\]

A set \(S\) of bands is kept and the rest, \(O\), is omitted. Along a fixed direction, \(\mathbf q=s\hat{\mathbf n}\) and \(P_{nm}=\hat{\mathbf n}\cdot\mathbf P_{nm}\); in one dimension \(s=q\). The abbreviation \(d_l=\varepsilon_n-\varepsilon_l\) is used for a fixed band \(n\).

## Theorem

Under Assumption A, define \(\mathcal H_{nm}(\mathbf q)=(\varepsilon_n+q^2/2)\delta_{nm}+\mathbf q\cdot\mathbf P_{nm}\), and let \(E^M_1\le\dots\le E^M_M\) be the eigenvalues of its block \(n,m\le M\).

(a) \(\mathcal H(\mathbf q)\) is the matrix of \(H_{\mathbf k_0+\mathbf q}\) in the basis \(\{u_n\}\), for every \(\mathbf q\), and \(E_n^M(\mathbf q)\to\varepsilon_n(\mathbf k_0+\mathbf q)\) as \(M\to\infty\).

(b) For every \(\mathbf q\) and \(n\le M\): \(E_n^M(\mathbf q)\ge E_n^{M+1}(\mathbf q)\ge\varepsilon_n(\mathbf k_0+\mathbf q)\).

(c) Let \(S\) be any set containing \(n\), let \(\varepsilon_n\) be nondegenerate in the full spectrum at \(\mathbf k_0\), and let \(E^S\) be the eigenvalue of the \(S\) block that tends to \(\varepsilon_n\) as \(s\to0\). Then

\[
E^S-\varepsilon_n(\mathbf k_0+s\hat{\mathbf n})=C_2s^2+C_3s^3+O(s^4),\qquad C_2=\sum_{l\in O}\frac{|P_{nl}|^2}{\varepsilon_l-\varepsilon_n},
\]

\[
C_3=T(S)-T(\text{all}),\qquad T(X)=\sum_{l,m\in X\setminus n}\frac{P_{nl}P_{lm}P_{mn}}{d_l\,d_m}-P_{nn}\sum_{l\in X\setminus n}\frac{|P_{nl}|^2}{d_l^2}.
\]

For \(S=\{1,\dots,M\}\), \(E^S=E_n^M\) and \(C_2\ge0\), with equality only if \(\hat{\mathbf n}\cdot\boldsymbol\pi\,u_n\) lies in the kept space.

## Lemmas

**Lemma 1 (the shift is a quadratic polynomial).** \(H_{\mathbf k_0+\mathbf q}=H_{\mathbf k_0}+\mathbf q\cdot\boldsymbol\pi+q^2/2\), and \(\sum_i\|\pi_i\phi\|^2\le2\langle\phi|H_{\mathbf k_0}-V_{\min}|\phi\rangle\).

Proof. \(\mathbf p+\mathbf k_0+\mathbf q=\boldsymbol\pi+\mathbf q\), and \(\mathbf q\) is a vector of numbers, so \(\tfrac12(\boldsymbol\pi+\mathbf q)^2=\tfrac12\boldsymbol\pi^2+\mathbf q\cdot\boldsymbol\pi+\tfrac12q^2\). The potential carries no \(\mathbf k\), which is the only place where locality enters. For the inequality, \(\boldsymbol\pi^2=2(H_{\mathbf k_0}-V)\), so \(\sum_i\|\pi_i\phi\|^2=2\langle\phi|H_{\mathbf k_0}-V|\phi\rangle\), and \(V\ge V_{\min}\). ∎

**Lemma 2 (subspace bound).** Let \(A\) be self-adjoint with sorted eigenvalues \(a_1\le a_2\le\dots\) and complete eigenvectors \(\chi_j\). For any \(n\)-dimensional subspace \(L\), the largest value on \(L\) of the Rayleigh quotient \(\rho[\phi]=\langle\phi|A|\phi\rangle/\langle\phi|\phi\rangle\) is at least \(a_n\).

Proof. The conditions \(\langle\chi_j|\phi\rangle=0\), \(j=1,\dots,n-1\), are \(n-1\) homogeneous linear equations for the \(n\) coefficients of \(\phi\in L\), so a nonzero solution exists. Its expansion contains only \(\chi_j\) with \(j\ge n\), so \(\rho[\phi]=\sum_{j\ge n}a_j|\phi_j|^2/\sum_{j\ge n}|\phi_j|^2\ge a_n\). ∎

Two consequences are used below. First, if \(A'\) is the projection of \(A\) on a subspace and \(L\) is spanned by the lowest \(n\) eigenvectors of \(A'\), then on \(L\) the quotients of \(A\) and \(A'\) coincide and their maximum is \(a'_n\), so \(a_n'\ge a_n\). Second, if \(A''=A+D\) with \(D\) positive semidefinite, take \(L\) from the lowest \(n\) eigenvectors of \(A''\); then \(a_n''=\max_L\rho''\ge\max_L\rho\ge a_n\). This is Weyl's monotonicity. Applied to \(D+\|D\|\) and \(\|D\|-D\), both semidefinite for any bounded Hermitian \(D\), it shows that a perturbation \(D\) moves each sorted eigenvalue by at most \(\|D\|\).

**Lemma 3 (Löwdin partition).** Split the basis into blocks \(A\) and \(B\). If \(E\) is not in the spectrum of \(\mathcal H_{BB}\), then \(E\) is an eigenvalue of \(\mathcal H\) if and only if

\[
\big[\mathcal H_{AA}+\mathcal H_{AB}(E-\mathcal H_{BB})^{-1}\mathcal H_{BA}\big]c_A=Ec_A
\]

has a solution \(c_A\neq0\), and then \(c_B=(E-\mathcal H_{BB})^{-1}\mathcal H_{BA}c_A\).

Proof. The eigenvalue equation reads \(\mathcal H_{AA}c_A+\mathcal H_{AB}c_B=Ec_A\) and \(\mathcal H_{BA}c_A+\mathcal H_{BB}c_B=Ec_B\). The second line is \((E-\mathcal H_{BB})c_B=\mathcal H_{BA}c_A\), which has the unique solution stated; \(c_A=0\) would force \(c_B=0\). Inserting \(c_B\) in the first line gives the claim, and the steps reverse. ∎

With \(A=S\) and \(B=O\), the off-diagonal block is \(\mathcal H_{SO}=sP_{SO}\), because the energies and \(q^2/2\) are diagonal. Truncation therefore drops exactly

\[
\Sigma(E)=-s^2P_{SO}\,(\mathcal H_{OO}-E)^{-1}P_{OS}.
\]

One factor of \(s\) takes the state out of the kept space and one brings it back. When \(E\) lies below the spectrum of \(\mathcal H_{OO}\), the inverse is positive and \(c^\dagger\Sigma c=-s^2(P_{OS}c)^\dagger(\mathcal H_{OO}-E)^{-1}(P_{OS}c)\le0\): the omitted bands push the kept ones down, and dropping them leaves the kept ones too high.

**Lemma 4 (series for an isolated level).** Let \(X\) be any set of bands containing the nondegenerate band \(n\). The matrix \(\varepsilon_l\delta_{lm}+sP_{lm}\) on \(X\) has, for small \(s\), exactly one eigenvalue \(\lambda_X\) near \(\varepsilon_n\), analytic in \(s\), with

\[
\lambda_X=\varepsilon_n+sP_{nn}+s^2\sum_{l\in X\setminus n}\frac{|P_{nl}|^2}{d_l}+s^3T(X)+O(s^4).
\]

Proof. Apply Lemma 3 with \(A=\{n\}\), \(B=X\setminus n\). With \(D\) the diagonal matrix of the \(\varepsilon_l\), \(P'\) the \(B\) block of \(P\), and \(b_l=P_{ln}\),

\[
\lambda=\varepsilon_n+sP_{nn}+s^2\,b^\dagger(\lambda-D-sP')^{-1}b. \tag{1}
\]

Let \(\delta>0\) be the distance from \(\varepsilon_n\) to the nearest other level, restrict \(|\lambda-\varepsilon_n|\le\delta/2\), and put \(g=(\lambda-D)^{-1}\), so that \(\|g\|\le2/\delta\). The expansion \((\lambda-D-sP')^{-1}=g+s\,gP'g+s^2gP'gP'g+\dots\) needs care when \(X\) is infinite, since \(P'\) is unbounded. Write \(g=|g|^{1/2}\sigma|g|^{1/2}\) with \(\sigma\) the diagonal matrix of signs and \(K=|g|^{1/2}P'|g|^{1/2}\); the series is \(|g|^{1/2}\sigma\sum_j(sK\sigma)^j|g|^{1/2}\), as multiplying out each term shows. Lemma 1 gives

\[
\|P'|g|^{1/2}\phi\|^2\le\sum_l\frac{2(\varepsilon_l-V_{\min})}{|\lambda-\varepsilon_l|}|\phi_l|^2\le\beta^2\|\phi\|^2 ,
\]

where \(\beta^2\), the supremum of the ratio over \(l\) and over the allowed \(\lambda\), is finite because the denominator is at least \(\delta/2\) and the ratio tends to 2 for large \(l\). Hence \(\|K\|\le\beta\sqrt{2/\delta}\), and the series converges uniformly for \(|s|\,\|K\|<1\). The vector \(b\) has finite norm, at most \(\|\hat{\mathbf n}\cdot\boldsymbol\pi u_n\|\). The right side of (1) is thus analytic in \(\lambda\) and \(s\), and its \(\lambda\) derivative vanishes at \(s=0\), so the implicit function theorem gives one analytic solution with \(\lambda(0)=\varepsilon_n\). From (1), \(\lambda=\varepsilon_n+sP_{nn}+O(s^2)\), and therefore

\[
g_l=\frac1{d_l+sP_{nn}+O(s^2)}=\frac1{d_l}-s\frac{P_{nn}}{d_l^2}+O(s^2).
\]

Inserting this in \(s^2b^\dagger gb+s^3b^\dagger gP'gb\), with \(b_l^*=P_{nl}\), gives at order \(s^2\) the sum \(\sum|P_{nl}|^2/d_l\), and at order \(s^3\) the term \(-P_{nn}\sum|P_{nl}|^2/d_l^2\) from the first piece and \(\sum P_{nl}P_{lm}P_{mn}/(d_ld_m)\) from the second. ∎

## Proof of the theorem

Part (a). The \(u_n\) are complete in the space on which every \(H_{\mathbf k}\) acts. Taking matrix elements of Lemma 1, with \(\langle u_n|H_{\mathbf k_0}|u_m\rangle=\varepsilon_n\delta_{nm}\), gives \(\mathcal H_{nm}(\mathbf q)\). A change of orthonormal basis leaves the spectrum unchanged, and nothing was expanded in \(\mathbf q\). For the limit, use the norm \(\|\phi\|_+^2=\sum_l(\varepsilon_l-V_{\min}+1)|\phi_l|^2\), which is finite for every function of finite kinetic energy, the exact eigenfunctions \(\psi_1,\dots,\psi_n\) at \(\mathbf k_0+\mathbf q\) included. Cutting the expansion of \(\psi_j\) at \(l=M\) removes the tail of a convergent sum, so the cut functions converge to \(\psi_j\) in \(\|\cdot\|_+\). The matrix elements \(\langle\phi|H_{\mathbf k_0+\mathbf q}|\chi\rangle\) are continuous in this norm: the \(H_{\mathbf k_0}\) part by the definition of the norm, and \(|\langle\phi|\mathbf q\cdot\boldsymbol\pi|\chi\rangle|\le\sqrt2\,|\mathbf q|\,\|\phi\|\,\|\chi\|_+\) by Lemma 1. For large \(M\) the cut functions span an \(n\)-dimensional subspace \(L_M\) of the kept space, on which the largest Rayleigh quotient tends to its value on the span of the \(\psi_j\), which is \(\varepsilon_n(\mathbf k_0+\mathbf q)\). Lemma 2 applied to the truncated matrix gives \(E_n^M\le\max_{L_M}\rho\), and part (b) gives the opposite inequality.

Part (b). By (a) the \(M\times M\) block is the projection of \(H_{\mathbf k_0+\mathbf q}\) on the span of \(u_1,\dots,u_M\), and also the projection of the \((M+1)\times(M+1)\) block. The first consequence of Lemma 2 gives both inequalities.

Part (c). The term \(s^2/2\) is a multiple of the unit matrix and shifts both eigenvalues equally, so \(E^S-\varepsilon_n(\mathbf k_0+\mathbf q)=\lambda_S-\lambda_{\text{all}}\). In Lemma 4 the orders \(s^0\) and \(s^1\) do not depend on \(X\) and cancel. At order \(s^2\),

\[
\sum_{l\in S\setminus n}\frac{|P_{nl}|^2}{d_l}-\sum_{l\ne n}\frac{|P_{nl}|^2}{d_l}=-\sum_{l\in O}\frac{|P_{nl}|^2}{d_l}=\sum_{l\in O}\frac{|P_{nl}|^2}{\varepsilon_l-\varepsilon_n},
\]

and at order \(s^3\) the difference is \(T(S)-T(\text{all})\). For \(S=\{1,\dots,M\}\) the sorted eigenvalues vary continuously with \(s\) (Lemma 2 with the bound on \(\mathbf q\cdot\boldsymbol\pi\) used above), so the single eigenvalue near \(\varepsilon_n\) keeps the index \(n\) in both problems. Every omitted \(\varepsilon_l\) exceeds \(\varepsilon_n\), so each term of \(C_2\) is non-negative, and the sum vanishes only if \(P_{ln}=0\) for all \(l\in O\). ∎

## Consequences

**Slope, mass and tensor form.** With \(X\) the full set, Lemma 4 gives \(\nabla\varepsilon_n=\mathbf P_{nn}\) and, from \(\varepsilon=\varepsilon_n+sP_{nn}+s^2/(2m^*)+\dots\), the inverse mass \(1/m^*=1+2\sum_{l\neq n}|P_{nl}|^2/d_l\). The truncated band has the exact energy and slope at \(\mathbf k_0\), and its curvature is off by \(2C_2\), too large when all omitted bands lie above band \(n\) and \(C_2\neq0\):

\[
C_2=\tfrac12\left[(1/m^*)^{S}-1/m^*\right].
\]

Writing \(|\mathbf q\cdot\mathbf P_{nl}|^2=q_iq_jP^i_{nl}P^j_{ln}\) (repeated Cartesian indices summed) and noting that the imaginary part of \(P^i_{nl}P^j_{ln}\) is antisymmetric in \(i,j\) and drops out, the leading error is \(C_{ij}q_iq_j\) with \(C_{ij}=\mathrm{Re}\sum_{O}P^i_{nl}P^j_{ln}/(\varepsilon_l-\varepsilon_n)\).

**Why the order is two.** Let \(\psi=\psi_S+\psi_O\) be the exact normalized eigenfunction with energy \(E\), and \(H=H_{\mathbf k_0+\mathbf q}\). Since \((H-E)\psi=0\), substituting \(\psi_S=\psi-\psi_O\) on both sides gives \(\langle\psi_S|H-E|\psi_S\rangle=\langle\psi_O|H-E|\psi_O\rangle\). By Lemma 3, to leading order \(c_l=sP_{ln}/d_l\). The part of the wave function that the basis cannot hold is linear in \(s\), its weight is

\[
\langle\psi_O|\psi_O\rangle=W s^2+O(s^3),\qquad W=\sum_{l\in O}\frac{|P_{nl}|^2}{(\varepsilon_l-\varepsilon_n)^2},
\]

and its energy cost is \(\sum_O|c_l|^2(\varepsilon_l-\varepsilon_n)=C_2s^2\) at leading order. The ratio \(C_2/W\) is a weighted mean of the gaps to the omitted bands. A quantity that is not stationary, such as a matrix element of another operator, in general inherits the linear error of the wave function.

**When the quadratic term vanishes.** If \(P_{ln}=0\) for all \(l\in O\), every term of \(T(\text{all})-T(S)\) contains such a factor, so \(C_3=0\) too. The kept eigenvector is \(c=e_n+s\sum_{m\in S\setminus n}e_mP_{mn}/d_m+O(s^2)\), so \(P_{OS}c=O(s)\) and \(\Sigma c=O(s^3)\). First order in \(\Sigma\) gives the error \(-c^\dagger\Sigma c\), with second-order corrections of size \(\|\Sigma c\|^2=O(s^6)\):

\[
E^S-\varepsilon=s^4\sum_{l\in O}\frac1{\varepsilon_l-\varepsilon_n}\Big|\sum_{m\in S\setminus n}\frac{P_{lm}P_{mn}}{d_m}\Big|^2+O(s^5). \tag{2}
\]

For free electrons the \(u_n\) at a nondegenerate \(\mathbf k_0\) are plane waves, \(P\) is diagonal, and the error is zero until an omitted parabola crosses below the kept one.

**A bound without the omitted wave functions.** Completeness gives \(\sum_{\text{all }l}|P_{nl}|^2=\langle u_n|(\hat{\mathbf n}\cdot\boldsymbol\pi)^2|u_n\rangle\). In one dimension \(\pi^2=2(H_{k_0}-V)\), so

\[
R\equiv\sum_{l\in O}|P_{nl}|^2=2(\varepsilon_n-\langle V\rangle_n)-\sum_{m\in S}|P_{nm}|^2,\qquad C_2\le\frac{R}{\varepsilon_{M+1}-\varepsilon_n},
\]

where the inequality replaces every gap by the smallest and holds for \(S=\{1,\dots,M\}\). It needs \(\varepsilon_{M+1}\) or a lower bound to it. In more dimensions the same steps, summed over Cartesian directions, bound the trace \(C_{ii}\), and the trace of a positive semidefinite tensor bounds its value along any direction.

**Time-reversal-invariant reference points.** Let \(2\mathbf k_0=\mathbf G_0\) be a reciprocal lattice vector and \(\mathcal K\) complex conjugation. Because \(V\) is real and \(\mathbf p^*=-\mathbf p\), \(\mathcal KH_{\mathbf k}\mathcal K=H_{-\mathbf k}\); also \(H_{\mathbf k+\mathbf G}=e^{-i\mathbf G\cdot\mathbf r}H_{\mathbf k}e^{i\mathbf G\cdot\mathbf r}\), where the exponentials are cell-periodic. With \(\Theta=e^{-i\mathbf G_0\cdot\mathbf r}\mathcal K\), one finds \(\Theta H_{\mathbf k_0+\mathbf q}\Theta^{-1}=H_{-\mathbf k_0-\mathbf q+\mathbf G_0}=H_{\mathbf k_0-\mathbf q}\). At \(\mathbf q=0\) this says that \(\Theta\) maps each level of \(H_{\mathbf k_0}\) onto itself, so the kept space is invariant if \(S\) consists of whole levels. Then the exact and the truncated spectra are both even in \(\mathbf q\), and for a nondegenerate band, analytic by Lemma 4, \(C_3=0\).

**Periodicity is lost.** The relation for \(H_{\mathbf k+\mathbf G}\) makes the exact bands periodic, and by (a) the complete matrix inherits this. A finite block obeys \(E^M_n\ge\varepsilon_1+s^2/2-|s|\,\|P_{SS}\|\), which grows without limit, so it cannot be periodic. A truncated basis describes a neighbourhood of \(\mathbf k_0\).

For a local potential, the complete k·p matrix is exact, keeping the lowest \(M\) bands gives upper bounds, and the error of a nondegenerate band starts at order \(q^2\) with the coefficient \(C_2\), or at higher order when \(C_2\) vanishes. What remains is the error averaged over the zone, the cases of degenerate levels, omitted lower bands and nonlocal potentials, and a worked numerical example.
